**Parabolic depletion barrier: band-edge exponent and contact resistivity**

The program tests the zero-bias WKB exponent $S(0)=\phi/E_{00}$, with $E_{00}=\hbar e\sqrt{\pi N/(m\epsilon)}$ in Gaussian units. Here $\phi$ is the band bending, $N$ the doping, $m$ the tunnelling mass and $\epsilon$ the permittivity. It asserts agreement with an SI integration of Poisson's equation, with spatial quadrature at finite energy, and with the exponential slope of a numerical Schrödinger solution. It also asserts that a sum over three-dimensional states at small bias reproduces the resistivity formula, and it tests the barrier and doping slopes by finite differences. For a silicon-like contact at $10^{20}\ \mathrm{cm^{-3}}$ with a 0.60 eV barrier, the output gives $S(0)=5.41$ and $\rho_c=4.9\times10^{-8}\ \Omega\,\mathrm{cm^2}$ at zero temperature. The doping slope is 1.25 times the leading law, and 0.975 times it once the electron supply is divided out. The last lines size the neglected effects one at a time. A classical image force multiplies the resistivity by 0.48, but the barrier top then lies only 0.27 nm from the metal, where the $1/x$ potential is unreliable; moving the image plane 0.05 to 0.2 nm into the metal gives 0.57 to 0.68. The two-band factor of 0.47 uses silicon's 1.12 eV indirect gap and overstates the effect. Transverse momentum is conserved, so the decaying band has an effective gap of about 5 to 6 eV, which gives a factor of about 0.86 to 0.88.

## Numerical check

```python
"""Zero-bias tunnelling through a parabolic depletion barrier.

Result under test: the WKB exponent at the bulk band edge is phi/E00, with
E00 = hbar*e*sqrt(pi*N/(m*eps)) in Gaussian units, and this exponent gives the
leading dependence of ln(contact resistivity) on barrier height and doping.
phi_B: barrier from the Fermi level; zeta: Fermi level above the band edge;
phi = phi_B + zeta: band bending; N: doping; m: tunnelling mass; W: width.
Internal units: eV, nm, free-electron mass; N in nm^-3 (1e20 cm^-3 = 0.1).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import poisson

H2M = const.hbar**2 / const.m_e / const.e * 1e18       # hbar^2/m0, eV nm^2
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # Gaussian e^2, eV nm
G0 = const.e**2 / const.hbar                           # e^2/hbar, siemens
KT = const.k * 300 / const.e                           # eV
EPS, M_T, M_L = 11.7, 0.19, 0.92
M_PAR = np.sqrt(M_T * M_L)
M_DOS = (M_L * M_T**2) ** (1 / 3)
N0, PHI_B, GAP, METAL_DEPTH = 0.1, 0.6, 1.12, 5.0


def nodes(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def e00(N, m=M_T):
    return np.sqrt(H2M * np.pi * E2 * N / (m * EPS))


def width(phi, N):
    return np.sqrt(EPS * phi / (2 * np.pi * E2 * N))


def fermi_cold(N):
    """Fermi energy at zero temperature, six equal valleys."""
    return H2M / (2 * M_DOS) * (3 * np.pi**2 * N / 6) ** (2 / 3)


def fermi_warm(N):
    """Fermi level at 300 K from charge neutrality."""
    s, w = nodes(0, np.sqrt(1.5), 200)
    dos = 6 / (2 * np.pi**2) * (2 * M_DOS / H2M) ** 1.5
    def excess(z):
        return dos * np.sum(w * 2 * s**2 * expit((z - s**2) / KT)) - N
    return brentq(excess, -0.5, 0.7)


def action(E, phi, N, m=M_T):
    """Closed-form WKB exponent; zero above the barrier."""
    r = np.clip(np.asarray(E, dtype=float) / phi, 1e-30, 1.0)
    return phi / e00(N, m) * (np.sqrt(1 - r) - r * np.arccosh(1 / np.sqrt(r)))


def prefactor(valleys=4, m_par=M_PAR):
    """Conductance per area and per eV of transmission integral, S/(nm^2 eV)."""
    return valleys * G0 * m_par / H2M / (2 * np.pi**2)


def log_rho(phi_B, N, m=M_T, valleys=4, m_par=M_PAR):
    """ln of zero-temperature resistivity in ohm nm^2."""
    z = fermi_cold(N)
    E, w = nodes(0, z, 60)
    s0 = (phi_B + z) / e00(N, m)
    total = np.sum(w * np.exp(s0 - action(E, phi_B + z, N, m)))
    return s0 - np.log(prefactor(valleys, m_par) * total)


def warm_conductance(phi_B, N, z):
    """300 K conductance per area, including passage over the barrier."""
    phi = phi_B + z
    E, w = nodes(0, phi, 400)
    tunnel = np.sum(w * np.exp(-action(E, phi, N)) * expit((z - E) / KT))
    return prefactor() * (tunnel + KT * np.log1p(np.exp(-phi_B / KT)))


def transmission(E, phi, N):
    """Numerical Schroedinger transmission into a flat-band model metal."""
    W = width(phi, N)
    c = 2 * M_T / H2M
    km, ks = np.sqrt(c * (E + METAL_DEPTH)), np.sqrt(c * E)
    def rhs(x, y):
        return [y[1], c * (phi * (1 - x / W) ** 2 - E) * y[0]]
    sol = solve_ivp(rhs, (0, W), [1 + 0j, -1j * km], method="DOP853",
                    rtol=1e-9, atol=1e-10)
    psi, dpsi = sol.y[:, -1]
    incoming = (psi + 1j * dpsi / ks) / 2
    return km / (ks * abs(incoming) ** 2)


zeta = fermi_cold(N0)
phi = PHI_B + zeta
W0, E0 = width(phi, N0), e00(N0)
S0 = phi / E0

# Poisson's equation and the exponent integrated together in SI constants
curvature = const.e * N0 * 1e27 / (const.epsilon_0 * EPS) * 1e-18
decay = 2 * np.sqrt(2 * M_T * const.m_e * const.e) / const.hbar * 1e-9
def poisson_rhs(u, y):
    return [y[1], curvature, decay * np.sqrt(max(y[0], 0.0))]
def reaches_metal(u, y):
    return y[0] - phi
reaches_metal.terminal = True
si = solve_ivp(poisson_rhs, (0, 20), [0.0, 0.0, 0.0], events=reaches_metal,
               rtol=1e-10, atol=1e-12, max_step=0.05)
assert abs(si.t_events[0][0] / W0 - 1) < 1e-6
assert abs(si.y_events[0][0][2] / S0 - 1) < 1e-6

# Exponent at finite energy: spatial quadrature against the closed form
for E in (0.01, zeta, 0.3):
    turn = W0 * (1 - np.sqrt(E / phi))
    direct = quad(lambda x: 2 * np.sqrt(2 * M_T / H2M * max(
        phi * (1 - x / W0) ** 2 - E, 0.0)), 0, turn)[0]
    assert abs(direct / action(E, phi, N0) - 1) < 1e-6
step = 1e-5
dSdE = (action(zeta + step, phi, N0) - action(zeta - step, phi, N0)) / (2*step)
assert abs(-dSdE * E0 / np.arccosh(np.sqrt(phi / zeta)) - 1) < 1e-5

# Wave equation near the band edge: exponential slope for thick barriers
thin = e00(0.01)
t40, t60 = [transmission(1e-4, k * thin, 0.01) for k in (40, 60)]
wave_slope = np.log(t40 / t60) / 20
assert abs(wave_slope - 1) < 0.02

# Current summed over three-dimensional states at small bias, both signs
Eg, wE = nodes(0, 0.6, 80)
ky, wy = nodes(0, np.sqrt(2 * M_T * 0.8 / H2M), 40)
kz, wz = nodes(0, np.sqrt(2 * M_L * 0.8 / H2M), 40)
lateral = H2M / 2 * (ky[:, None]**2 / M_T + kz[None, :]**2 / M_L)
w_lat = 4 * wy[:, None] * wz[None, :] / (2 * np.pi) ** 2
def current(bias):
    total = Eg[:, None, None] + lateral[None, :, :] - zeta
    diff = expit(-total / KT) - expit(-(total + bias) / KT)
    supply = np.sum(diff * w_lat[None, :, :], axis=(1, 2))
    T = np.exp(-action(Eg, phi - bias, N0))
    return 4 * 2 * G0 / (2 * np.pi) * np.sum(wE * T * supply)
bias = 1e-3
g_states = (current(bias) - current(-bias)) / (2 * bias)
g_formula = warm_conductance(PHI_B, N0, zeta)
assert abs(g_states / g_formula - 1) < 1e-3

# Barrier-height slope at fixed doping
h = 1e-4
barrier_slope = E0 * (log_rho(PHI_B + h, N0) - log_rho(PHI_B - h, N0)) / (2*h)
E, w = nodes(0, zeta, 60)
T_wkb = np.exp(-action(E, phi, N0))
I_base = np.sum(w * T_wkb)
mean_root = np.sum(w * T_wkb * np.sqrt(1 - E / phi)) / I_base
assert abs(barrier_slope - mean_root) < 1e-5
lower_bound = np.sqrt(PHI_B / phi)
assert lower_bound < barrier_slope < 1

# Doping slope: d ln(rho)/d(phi_B/E00), with and without the supply factor
def doping_slopes(N):
    a, b = N * 0.999, N * 1.001
    dx = PHI_B / e00(a) - PHI_B / e00(b)
    full = (log_rho(PHI_B, a) - log_rho(PHI_B, b)) / dx
    supply = np.log(fermi_cold(a) / fermi_cold(b)) / dx
    return full, full + supply
limit_slope = doping_slopes(1e-5)[0]
slope_full, slope_reduced = doping_slopes(N0)
assert abs(limit_slope - 1) < 0.01
assert abs(slope_reduced - 1) < 0.1 and slope_full > slope_reduced

# Lower doping at 300 K: thermal-field emission replaces the band-edge law
N_low = 0.005
z_low, E_low = fermi_warm(N_low), e00(N_low)
g_plus, g_minus = [warm_conductance(PHI_B + d, N_low, z_low) for d in (h, -h)]
warm_slope = -E_low * np.log(g_plus / g_minus) / (2 * h)
warm_law = np.tanh(E_low / KT)
# saddle-point law: corrections of a few percent at this barrier height
assert abs(warm_slope - warm_law) < 0.05 and warm_slope < 0.9

# Neglected effects: each is given as rho(with effect)/rho(base model)
def modified_action(E, tail=False, gap=np.inf):
    s, ws = nodes(0, np.sqrt(phi - E), 300)
    U = E + s**2
    drive = U.copy()
    if tail:
        drive -= 0.4 * zeta * (1 - np.clip(1 - U / zeta, 0, None) ** 2.5)
    force = np.sqrt(8 * np.pi * E2 * N0 / EPS * drive)
    kappa = np.sqrt(2 * M_T / H2M * s**2 * (1 - s**2 / gap))
    return np.sum(ws * 2 * s * 2 * kappa / force)
assert abs(modified_action(zeta) / action(zeta, phi, N0) - 1) < 1e-5
part = quad(lambda U: (1 - U / zeta) ** 1.5, 0, zeta / 2)[0]
assert abs(part / (0.4 * zeta * (1 - 0.5**2.5)) - 1) < 1e-8

def ratio(T_new):
    return I_base / np.sum(w * T_new)
r_tail = ratio(np.exp([-modified_action(e, tail=True) for e in E]))
r_gap = ratio(np.exp([-modified_action(e, gap=GAP) for e in E]))
r_wave = ratio(np.array([transmission(e, phi, N0) for e in E]))
x = np.linspace(0, W0, 20001)[1:]
image = phi * (1 - x / W0) ** 2 - E2 / (4 * EPS * x)
top_drop = phi - image.max()
S_image = [np.sum(2 * np.sqrt(2 * M_T / H2M * np.clip(image - e, 0, None)))
           * (x[1] - x[0]) for e in E]
r_image = ratio(np.exp(-np.array(S_image)))
z_warm = fermi_warm(N0)
rho_cold = np.exp(log_rho(PHI_B, N0))
r_warm = 1 / warm_conductance(PHI_B, N0, z_warm) / rho_cold
heavy = rho_cold / np.exp(log_rho(PHI_B, N0, M_L, 2, M_T))
count = N0 * W0**3
T_random = sum(poisson.pmf(k, count) * T_wkb ** np.sqrt(count / k)
               for k in range(1, 40))
r_random = ratio(T_random)
r_barrier = np.exp(log_rho(PHI_B + 0.1, N0) - log_rho(PHI_B, N0))
rho_edge = np.exp(S0) / (prefactor() * zeta)

print("INPUTS (rough typical values, n-Si contact)")
print(f"doping N = {N0*1e21:.1e} cm^-3; barrier phi_B = {PHI_B:.2f} eV")
print(f"permittivity = {EPS}; masses = {M_T}, {M_L} m0")
print(f"lateral mass m_par = {M_PAR:.3f} m0; DOS mass = {M_DOS:.3f} m0")
print(f"gap = {GAP} eV; model metal depth = {METAL_DEPTH} eV")
print("BASE MODEL, zero temperature")
print(f"Fermi energy zeta = {zeta:.4f} eV; band bending phi = {phi:.4f} eV")
print(f"depletion width W = {W0:.3f} nm")
print(f"peak field = {20*phi/W0:.2f} MV/cm")
print(f"E00 = {E0:.4f} eV; kT at 300 K = {KT:.4f} eV")
print(f"exponent at band edge phi/E00 = {S0:.3f}")
print(f"phi_B/E00 = {PHI_B/E0:.3f}")
print(f"exponent at Fermi level = {float(action(zeta, phi, N0)):.3f}")
print(f"band-edge transmission = {np.exp(-S0):.3e}")
print(f"rho_c, full energy integral = {rho_cold*1e-14:.3e} ohm cm^2")
print(f"rho_c, band-edge T for all E = {rho_edge*1e-14:.3e} ohm cm^2")
print("SLOPES (dimensionless)")
print(f"E00 dln(rho)/dphi_B = {barrier_slope:.4f}; bound {lower_bound:.4f}")
print(f"dln(rho)/d(phi_B/E00), doping varied = {slope_full:.3f}")
print(f"same for rho*zeta = {slope_reduced:.3f}")
print(f"formal limit, N = 1e16 cm^-3: {limit_slope:.4f}")
print(f"wave-equation slope, phi/E00 from 40 to 60: {wave_slope:.4f}")
print(f"state sum / resistivity formula = {g_states/g_formula:.6f}")
print("DOPING TABLE: N cm^-3, W nm, E00 eV, phi/E00, rho ohm cm^2")
for N in (0.05, 0.1, 0.2, 0.4):
    p = PHI_B + fermi_cold(N)
    print(f"{N*1e21:.1e} {width(p, N):.3f} {e00(N):.4f} {p/e00(N):.3f} "
          f"{np.exp(log_rho(PHI_B, N))*1e-14:.3e}")
print("THERMAL FAILURE at 300 K, N = %.1e cm^-3" % (N_low * 1e21))
print(f"E00 = {E_low:.4f} eV; E00 dln(rho)/dphi_B = {warm_slope:.3f}")
print(f"tanh(E00/kT) = {warm_law:.3f}")
print("NEGLECTED EFFECTS: rho(with effect)/rho(base)")
print(f"image force: {r_image:.3f}; barrier top lowered {top_drop:.3f} eV")
print(f"free-carrier tail: {r_tail:.3f}")
print(f"two-band dispersion, if the indirect gap applied: {r_gap:.3f}")
print(f"300 K: {r_warm:.3f}; zeta at 300 K = {z_warm:.4f} eV")
print(f"wave equation, model metal: {r_wave:.3f}")
print(f"heavy/light valley conductance = {heavy:.2e}")
print(f"random dopants, crude: {r_random:.3f}; N W^3 = {count:.2f}")
print(f"mean dopant spacing N^(-1/3) = {N0**(-1/3):.2f} nm")
print(f"barrier +0.1 eV: {r_barrier:.3f}; exp(0.1/E00) = {np.exp(0.1/E0):.3f}")
print("verified")
```

Running it gives:

```
INPUTS (rough typical values, n-Si contact)
doping N = 1.0e+20 cm^-3; barrier phi_B = 0.60 eV
permittivity = 11.7; masses = 0.19, 0.92 m0
lateral mass m_par = 0.418 m0; DOS mass = 0.321 m0
gap = 1.12 eV; model metal depth = 5.0 eV
BASE MODEL, zero temperature
Fermi energy zeta = 0.0740 eV; band bending phi = 0.6740 eV
depletion width W = 2.952 nm
peak field = 4.57 MV/cm
E00 = 0.1245 eV; kT at 300 K = 0.0259 eV
exponent at band edge phi/E00 = 5.413
phi_B/E00 = 4.818
exponent at Fermi level = 4.055
band-edge transmission = 4.460e-03
rho_c, full energy integral = 4.914e-08 ohm cm^2
rho_c, band-edge T for all E = 1.119e-07 ohm cm^2
SLOPES (dimensionless)
E00 dln(rho)/dphi_B = 0.9662; bound 0.9435
dln(rho)/d(phi_B/E00), doping varied = 1.252
same for rho*zeta = 0.975
formal limit, N = 1e16 cm^-3: 1.0029
wave-equation slope, phi/E00 from 40 to 60: 0.9954
state sum / resistivity formula = 1.000001
DOPING TABLE: N cm^-3, W nm, E00 eV, phi/E00, rho ohm cm^2
5.0e+19 4.089 0.0881 7.344 5.535e-07
1.0e+20 2.952 0.1245 5.413 4.914e-08
2.0e+20 2.154 0.1761 4.074 7.907e-09
4.0e+20 1.595 0.2491 3.158 1.943e-09
THERMAL FAILURE at 300 K, N = 5.0e+18 cm^-3
E00 = 0.0278 eV; E00 dln(rho)/dphi_B = 0.765
tanh(E00/kT) = 0.792
NEGLECTED EFFECTS: rho(with effect)/rho(base)
image force: 0.477; barrier top lowered 0.232 eV
free-carrier tail: 1.392
two-band dispersion, if the indirect gap applied: 0.470
300 K: 0.802; zeta at 300 K = 0.0652 eV
wave equation, model metal: 0.698
heavy/light valley conductance = 1.08e-03
random dopants, crude: 0.765; N W^3 = 2.57
mean dopant spacing N^(-1/3) = 2.15 nm
barrier +0.1 eV: 2.176; exp(0.1/E00) = 2.232
verified
```
